# Symmetries and zero-argument reductions of the two 12j symbols

Spins are dimensionless. A 3jm symbol is written $(a\,b\,c\,|\,\alpha\,\beta\,\gamma)$, a 6j symbol $\{a\,b\,c;d\,e\,f\}$ with the upper row first, and a 9j symbol likewise by rows. The twelve arguments are $j_1..j_4$, $k_1..k_4$, $l_1..l_4$, with total $R$ and $L=\sum_i l_i$. They sit on the edges of a graph whose eight vertices are the triads
$$P_i=(j_i\,j_{i+1}\,l_i),\qquad Q_i=(k_i\,k_{i+1}\,l_i),\qquad i=1,..,4 .$$
Two closures are considered:

- first kind $M$: $j_5=k_1,\ k_5=j_1$ (Möbius ladder);
- second kind $C$: $j_5=j_1,\ k_5=k_1$ (cube).

In each triad the three spins obey the triangle rule and have an integer sum; otherwise the symbol is zero. Both symbols are sums, over all magnetic numbers, of a product of eight 3jm symbols.

For $C$, an edge carries the same $m$ at both ends. The cube's vertices can be coloured black and white so that every edge joins unlike colours, and each edge then contracts a representation with its complex conjugate, which is rotation invariant. The columns are ordered by edge direction: odd-numbered $j$ or $k$, even-numbered $j$ or $k$, then $l$.

For $M$, the columns are ordered as in $P_i$ and $Q_i$. Colour $P_1,Q_2,P_3,Q_4$ black and the rest white. Only $j_1$ and $k_1$ join like colours. Their second ends, in $Q_4$ and $P_4$, therefore carry $-m$, with a factor $(-1)^{j-m}$ for each of the two edges.

## (a) Express both symbols as single sums over products of 6j symbols.

**Solution.** An odd column permutation, or reversal of all three magnetic numbers, multiplies a 3jm symbol by $(-1)^{a+b+c}$. The 6j symbol obeys
$$\sum_{\mu_1\mu_2\mu_3}(-1)^{\sum_i(L_i+\mu_i)}(J_1L_2L_3|M_1\,\mu_2\,{-\mu_3})(L_1J_2L_3|{-\mu_1}\,M_2\,\mu_3)(L_1L_2J_3|\mu_1\,{-\mu_2}\,M_3)$$
$$=(J_1J_2J_3|M_1M_2M_3)\{J_1J_2J_3;L_1L_2L_3\}.\tag{1}$$

One rung, with primes for index $i+1$, is the operator
$$T(mn;m'n')=\sum_q(j\,j'\,l|m\,m'\,q)(k\,k'\,l|n\,n'\,q).$$
Define the coupled pair functions
$$u(jm,kn)=(-1)^{k-n}(j\,k\,x|m\,{-n}\,\mu),\qquad v(jm,kn)=(-1)^{j-m}(j\,k\,x|{-m}\,n\,\mu).$$

To find $\sum_{mn}uT$, reverse the magnetic numbers in $(j\,j'\,l|m\,m'\,q)$ and then reverse its column order; the two signs cancel. Reversing the columns of $(j\,k\,x|..)$ gives $(-1)^{j+k+x}$. The three symbols now match (1) with
$$(J_1,J_2,J_3)=(x,j',k'),\quad (L_1,L_2,L_3)=(l,k,j),\quad(\mu_1,\mu_2,\mu_3)=(q,-n,-m).$$
The phase in (1) is $(-1)^{l+k+j+q-n-m}$, whereas $u$ supplies $(-1)^{k-n}$. They differ by $(-1)^{l+j+q-m}$. Since $q=-m-m'$,
$$l+j+q-m=(j'-m')+(j+j'+l)-2j'-2m,$$
and $(-1)^{2j'+2m}=(-1)^{2j'+2j}=(-1)^{2l}$. Hence
$$\sum_{mn} uT=(-1)^{j+k+x}(-1)^{j+j'+l+2l}\{j\,k\,x;k'\,j'\,l\}\,v(j'm',k'n').\tag{2}$$
Exchanging the roles of $j$ and $k$, and using $v(jm,kn)=(-1)^{j+k+x}u(kn,jm)$ before and after the rung, gives
$$\sum_{mn} vT=(-1)^{j'+k'+x}(-1)^{k+k'+l+2l}\{j\,k\,x;k'\,j'\,l\}\,u(j'm',k'n').\tag{3}$$

Apply (2), (3), (2), (3) to the four rungs. The $x$-dependent signs belong to pairs 1, 3, 3 and 5. They cancel, because pair 5 is pair 1, possibly exchanged. There remains $(-1)^E$ with
$$E=(j_1+j_2+l_1)+(k_2+k_3+l_2)+(j_3+j_4+l_3)+(k_4+k_5+l_4)+2L .$$
The functions $\sqrt{2x+1}\,u$ are orthonormal and complete, so
$$T_1T_2T_3T_4=\sum_{x\mu}(2x+1)(-1)^E\Big[\prod_{i=1}^4\{j_ik_ix;k_{i+1}j_{i+1}l_i\}\Big]u(j_1m,k_1n)\,u(j_5m',k_5n').$$

*Cube.* Set $m'=m$, $n'=n$. The sum over $m,n$ of $u^2$ is $1/(2x+1)$, and the sum over $\mu$ restores $2x+1$. The four $P$ triads add to $2\sum_i j_i+L$, so $L$ is an integer and $(-1)^E=(-1)^R$. The definition of $C$ orders the columns of $P_2,Q_2,P_4,Q_4$ oppositely to $T$, which adds the exponent $R-L+2l_2+2l_4$. As $R$ is an integer, the total sign is $(-1)^{-L+2l_2+2l_4}=(-1)^{l_1-l_2+l_3-l_4}$:
$$C=(-1)^{l_1-l_2+l_3-l_4}\sum_x(2x+1)\{j_1k_1x;k_2j_2l_1\}\{j_2k_2x;k_3j_3l_2\}\{j_3k_3x;k_4j_4l_3\}\{j_4k_4x;k_1j_1l_4\}.\tag{4}$$

*Ladder.* Now $m'=-n$, $n'=-m$, with the factor $(-1)^{j_1-m+k_1-n}$. Exchanging two columns gives
$$u(k_1\,{-n},j_1\,{-m})=(-1)^{j_1+m}(-1)^{j_1+k_1+x}(j_1k_1x|m\,{-n}\,\mu).$$
The $m,n$-dependent signs combine to $(-1)^{2j_1}$. With $k_5=j_1$ one has $E=R+j_1-k_1+2L$, so the total exponent is $R+4j_1+x+2L$, equivalent to $R-x+2(x+L)$. The four $P$ triads show that $j_1+k_1+L$ is an integer. So is $x+j_1+k_1$, hence also $x+L$, and
$$M=\sum_x(2x+1)(-1)^{R-x}\{j_1k_1x;k_2j_2l_1\}\{j_2k_2x;k_3j_3l_2\}\{j_3k_3x;k_4j_4l_3\}\{j_4k_4x;j_1k_1l_4\}.\tag{5}$$

## (b) How many permutations of the arguments carry triads to triads?

**Solution.** Each argument lies in two triads, so such a permutation is a graph automorphism. Different automorphisms permute the edges differently, since the edges at a vertex identify it.

*Ladder.* Number $P_1,..,P_4,Q_1,..,Q_4$ as $0,..,7$. Vertex $a$ is joined to $a\pm1$ (rim) and $a+4$ (rung), modulo 8. Consider a 4-cycle, which never retraces an edge:

- without rungs its steps add to $\pm4$, so it does not close;
- with four rungs it would retrace an edge;
- with one or three rungs the sum is odd;
- with two rungs these cannot be consecutive, so the steps are $4,s,4,-s$ with $s=\pm1$.

There are thus four 4-cycles, each made of two neighbouring rungs and two rim edges. Every rung lies in two of them and every rim edge in one. An automorphism therefore maps the rim octagon to itself. The octagon has 8 rotations and 8 reflections, and all of them keep opposite vertices opposite. The ladder has 16 automorphisms.

*Cube.* Label vertices by three bits. A given vertex can go to 8 places and its three neighbours can be arranged in at most 6 ways. This fixes the rest: each vertex two steps away is the only other common neighbour of two of these neighbours, and one vertex is left. Bit flips and bit permutations realize all $8\times6=48$.

The ladder's edges form two classes under its group, 8 rim edges and 4 rungs. The cube's 12 edges form one class.

## (c) Do these permutations change the sign of the symbol?

**Solution.** *Ladder.* The rotation by one step replaces $(j_1j_2j_3j_4;k_1k_2k_3k_4;l_1l_2l_3l_4)$ by $(j_2j_3j_4k_1;k_2k_3k_4j_1;l_2l_3l_4l_1)$. The first three factors of (5) become the second, third and fourth. The last becomes $\{k_1j_1x;j_2k_2l_1\}$, which is the first with two columns exchanged. The reflection to $(j_4j_3j_2j_1;k_4k_3k_2k_1;l_3l_2l_1l_4)$ also permutes the factors, up to exchanging upper and lower entries in two columns and exchanging columns. Both leave $R$ unchanged. They generate the group, so all 16 act without sign.

*Cube.* An automorphism permutes the eight 3jm symbols and permutes the three directions in the same way at each vertex. An odd permutation of columns gives $(-1)$ to the sum of all eight triads, which is $2R$. The black triads contain each edge once, so $R$ is an integer and the sign is $+1$. All 48 act without sign.

The prefactor in (4) matters here. With $(-1)^R$ in its place, the 16 automorphisms that keep the rung direction would still act without sign: they at most reverse the integer $l_1-l_2+l_3-l_4$. The other 32 would not. Put spin $1/2$ on $j_2,j_3,l_3,k_3,k_2,l_1$, a closed loop, and 0 elsewhere. The alternating sum is 1 for the rungs but 0 for each of the other two directions, so moving the rung direction changes the sign of a symbol that part (d) shows to be nonzero.

## (d) Could a permutation that breaks up the triads still preserve the symbol up to sign?

**Solution.** Put spin $1/2$ on a set $Z$ of edges and 0 on the others. The triads are admissible only if each vertex meets 0 or 2 edges of $Z$, so $Z$ consists of disjoint loops. On a loop of $n$ edges, one magnetic number fixes all others, which leaves two terms of size $2^{-n/2}$. Let $f$ be the number of edges of the loop that join like colours. Colours must match after one circuit, so $n-f$ is even. This makes the magnetic numbers consistent around the loop. Reversing them all changes the term by $(-1)^{n+f}=+1$, so the two terms add. The loop contributes $2^{1-n/2}$ in magnitude, and the symbol is nonzero. The smallest magnitude, $1/8$, belongs to a single loop through all eight vertices.

A permutation that preserves the symbol up to sign therefore maps loop sets to loop sets. The three edges at a vertex meet every $Z$ in an even number of edges, so their image $K$ does too. Colour each vertex by the parity of the number of $K$ edges on a path from a fixed vertex. Every loop meets $K$ evenly, so the colour does not depend on the path, and $K$ consists of the edges between the two colour classes.

Let the smaller class have $s\le4$ vertices with $e$ edges among them. Then $K$ has $3s-2e$ edges. This is even for $s=2$ and $4$. Neither graph has a triangle: the cube has two colours, and in the ladder no three steps from $\pm1,4$ add to zero modulo 8. For $s=3$ this means $e\le2$ and at least 5 edges. Since $K$ has three edges, $s=1$, and $K$ is again a triad.

The counts 16 and 48 are thus complete for permutations of arguments. The argument does not address linear substitutions that mix arguments, such as the Regge symmetries of the 6j symbol.

## (e) Reduce each symbol when one argument is zero.

**Solution.** By part (b), three cases suffice. The tool is
$$\{a\,b\,c;0\,c\,b\}=\frac{(-1)^{a+b+c}}{\sqrt{(2b+1)(2c+1)}}.\tag{6}$$

*Ladder, rung $l_4=0$.* The triads force $k_1=j_4$ and $j_1=k_4$. The last factor of (5) is $(-1)^{j_4+k_4+x}/\sqrt{(2j_4+1)(2k_4+1)}$, so the dependence of the sign on $x$ cancels. The remaining sum is compared with
$$\{abc;def;ghi\}=\sum_x(-1)^{2x}(2x+1)\{abc;fix\}\{def;bxh\}\{ghi;xad\}.$$
The triads agree for $(abc;def;ghi)=(k_4j_2l_1;k_3l_2k_2;l_3j_3j_4)$, and $(-1)^{2x}=(-1)^{2j_4+2k_4}$. Let $S$ be the sum of these nine arguments. Then $R=S+j_4+k_4$, and the exponent is $R+(j_4+k_4)+2(j_4+k_4)=S+4(j_4+k_4)$. Thus
$$M=\frac{(-1)^S}{\sqrt{(2j_4+1)(2k_4+1)}}\{k_4j_2l_1;k_3l_2k_2;l_3j_3j_4\}.\tag{7}$$

*Ladder, rim edge $j_1=0$.* Now $l_1=j_2$, $l_4=k_4$, and $x=k_1$ alone survives. The first and last factors of (5) are, by (6),
$$\frac{(-1)^{k_1+k_2+j_2}}{\sqrt{(2k_1+1)(2j_2+1)}},\qquad\frac{(-1)^{j_4+k_4+k_1}}{\sqrt{(2k_1+1)(2k_4+1)}}.$$
The weight $2k_1+1$ cancels. Together with $R-k_1$ the exponent is
$$(j_2+j_3+l_2)+(k_3+k_4+l_3)+2(j_2+k_1+k_2)+2(j_4+k_4).$$
The third term is even, and the last has the parity of $2k_1$ because $j_4+k_4+k_1$ is an integer. With
$$A=\{j_2k_2k_1;k_3j_3l_2\},\qquad B=\{j_3k_3k_1;k_4j_4l_3\},$$
$$M=\frac{(-1)^{j_2+j_3+l_2+k_3+k_4+l_3+2k_1}}{\sqrt{(2j_2+1)(2k_4+1)}}\,AB.\tag{8}$$

*Cube, $j_1=0$.* Here $l_1=j_2$, $l_4=j_4$, $x=k_1$. The last factor of (4) has $2j_4+1$ where the ladder had $2k_4+1$. The exponent is
$$2j_2+2k_1+k_2+k_4-l_2+l_3=(k_3+k_4+l_3)-(k_2+k_3+l_2)+2(j_2+k_1+k_2),$$
so
$$C=\frac{(-1)^{(k_2+k_3+l_2)+(k_3+k_4+l_3)}}{\sqrt{(2j_2+1)(2j_4+1)}}\,AB.\tag{9}$$

A zero on a rung of the cube shows what the hidden symmetry achieves. For $l_4=0$ one has $j_1=j_4$ and $k_1=k_4$, and (4) remains a sum over $x$ of products of three 6j symbols. The automorphism that fixes $P_4$ and $P_3$ and exchanges $P_1$ with $Q_4$ moves this zero to the position of $j_1$. Relabelling (9) accordingly and cancelling the common root gives
$$\sum_x(2x+1)(-1)^{S'+x}\{j_4k_4x;k_2j_2l_1\}\{j_2k_2x;k_3j_3l_2\}\{j_3k_3x;k_4j_4l_3\}=\{k_4k_2l_1;l_2l_3k_3\}\{l_3l_2l_1;j_2j_4j_3\},$$
where $S'$ is the sum of the nine remaining arguments. This is the Biedenharn–Elliott identity.

## (f) Evaluate both symbols for one set of spins, and each reduction once.

**Solution.** The set
$$j=(1,\tfrac32,2,\tfrac32),\quad k=(2,\tfrac32,1,\tfrac52),\quad l=(\tfrac32,\tfrac12,\tfrac52,\tfrac32)$$
is admissible for both graphs. The triangle rules leave $x=1,2,3$. In units of $10^{-3}$, the terms of (5) and (4) give
$$M=0.1825742-1.6735967+1.9474580=0.4564355,$$
$$C=-0.83666-0.36521+1.69988=0.49801.$$
The largest term exceeds the result by a factor of about 4.3 for $M$ and 3.4 for $C$, so rounding the terms to a few digits can cost accuracy in the sum. Summing the product of the eight 3jm symbols directly over the magnetic numbers gives the same two values.

For (7), take $j=(1,\frac32,2,\frac32)$, $k=(\frac32,1,\frac32,1)$, $l=(\frac32,\frac32,\frac12,0)$. The 9j symbol $\{1\,\frac32\,\frac32;\frac32\,\frac32\,1;\frac12\,2\,\frac32\}$, summed from its six 3jm symbols, is $0.0260875$. Here $S=12$ and the root is $\sqrt{4\cdot3}=3.46410$, so $M=0.0260875/3.46410=0.0075308$.

For (8) and (9), take $j=(0,\frac32,2,1)$, $k=(\frac32,1,\frac32,\frac12)$, $l_1=l_2=\frac32$, $l_3=2$. Then $l_4=k_4=\frac12$ for the ladder and $l_4=j_4=1$ for the cube. Both use $A=0.0500000$ and $B=-0.1581139$. The exponents are 12 and 8, so both signs are positive:
$$M=\frac{AB}{\sqrt{4\cdot2}}=-0.0027951,\qquad C=\frac{AB}{\sqrt{4\cdot3}}=-0.0022822 .$$
With $j_1$ removed, the two graphs leave the same triads. The magnitudes then differ only through the normalization of the merged edge, $2k_4+1$ against $2j_4+1$, which gives the ratio $\sqrt{3/2}$.

Numerical values quoted here were computed with a short program.
